# Group overlap of a metal d-pi orbital with a carbon ring: a program that tests the result

```python
"""
Result under test: a metal d_xz (or d_yz) orbital on the axis of a regular ring
of n >= 3 carbons has overlap G = sqrt(n/2) * |S_max| with the matching e1 ring
orbital when carbon-carbon overlap is neglected.
S_max : overlap of d_xz with the pi orbital of a carbon in the xz plane
G     : group overlap, found here by projecting on the e1 pair that comes from
        diagonalising the neighbour matrix of the ring
alpha : angle at the metal between the ring axis and the metal-carbon line
The metal is at the origin, the ring lies at positive z, and the positive lobe
of each carbon pi orbital points down, toward the metal side.
Orbitals: Fe 3d (from 3d6 4s2) and C 2p of free atoms, from spherically averaged,
spin-restricted Hartree-Fock with fractional occupation. This C 2p orbital is
more diffuse than the Hartree-Fock orbital of the triplet ground state.
"""
import numpy as np
from pyscf import gto, dft
from pyscf.scf import atom_hf
from pyscf.data import elements

BASIS = "def2-tzvp"
FE_C = 2.05   # angstrom, rough typical value for ferrocene
C_C = 1.42    # angstrom, rough typical value for ferrocene


def free_atom_shell(symbol, letter, component):
    """Radial coefficients and electron count of the only occupied shell."""
    atom = gto.M(atom=f"{symbol} 0 0 0", basis=BASIS, verbose=0)
    result = atom_hf.get_atm_nrhf(atom, elements.CONFIGURATION)
    _, _, coeff, occ = list(result.values())[0]
    labels = atom.ao_labels(fmt=False)
    rows = [i for i, lab in enumerate(labels)
            if lab[2][-1] == letter and lab[3] == component]
    density = ((coeff * occ) @ coeff.T)[np.ix_(rows, rows)]
    metric = atom.intor("int1e_ovlp")[np.ix_(rows, rows)]
    values, vectors = np.linalg.eigh(density)
    assert abs(values[-2]) < 1e-8 * values[-1]   # a single occupied shell
    radial = vectors[:, -1]
    radial = radial / np.sqrt(radial @ metric @ radial)
    radial = radial * np.sign(radial.sum())
    degeneracy = {"p": 3, "d": 5}[letter]
    return radial, degeneracy * np.trace(density @ metric)


FE_3D, fe_electrons = free_atom_shell("Fe", "d", "xz")
C_2P, c_electrons = free_atom_shell("C", "p", "z")


def build(positions):
    """Molecule and coefficient columns: Fe xz, yz, z^2, then x, y, z per C."""
    atoms = [("Fe", (0.0, 0.0, 0.0))] + [("C", tuple(p)) for p in positions]
    mol = gto.M(atom=atoms, basis=BASIS, unit="Angstrom", verbose=0)
    labels = mol.ao_labels(fmt=False)
    wanted = [(0, "d", m, FE_3D) for m in ("xz", "yz", "z^2")]
    for j in range(len(positions)):
        wanted += [(j + 1, "p", m, C_2P) for m in ("x", "y", "z")]
    columns = np.zeros((len(labels), len(wanted)))
    for k, (index, letter, component, radial) in enumerate(wanted):
        rows = [i for i, lab in enumerate(labels) if lab[0] == index
                and lab[2][-1] == letter and lab[3] == component]
        columns[rows, k] = radial
    return mol, columns


def pi_overlaps(azimuths, radius, height, tilt=0.0):
    """Overlaps of (d_xz, d_yz) with the pi orbitals, and the C-C matrix."""
    azimuths = np.asarray(azimuths, dtype=float)
    positions = np.column_stack([radius * np.cos(azimuths),
                                 radius * np.sin(azimuths),
                                 np.full(len(azimuths), height)])
    mol, columns = build(positions)
    full = columns.T @ mol.intor("int1e_ovlp") @ columns
    lobes = np.zeros((full.shape[0], len(azimuths)))
    for j, angle in enumerate(azimuths):
        lobes[3 + 3 * j:6 + 3 * j, j] = [-np.sin(tilt) * np.cos(angle),
                                         -np.sin(tilt) * np.sin(angle),
                                         -np.cos(tilt)]
    return (full @ lobes)[:2], lobes.T @ full @ lobes


def ring_angles(n, rotation=0.0):
    return rotation + 2 * np.pi * np.arange(n) / n


def ring_geometry(n):
    radius = C_C / (2 * np.sin(np.pi / n))
    return radius, np.sqrt(FE_C**2 - radius**2)


def huckel_orbitals(n):
    """Ring orbitals, most bonding first; columns 1 and 2 are the e1 pair."""
    neighbour = np.zeros((n, n))
    for j in range(n):
        neighbour[j, (j + 1) % n] = neighbour[(j + 1) % n, j] = 1.0
    _, vectors = np.linalg.eigh(-neighbour)
    return vectors


# Diatomic overlaps at the same distance, carbon placed on the z axis.
mol_axis, col_axis = build([(0.0, 0.0, FE_C)])
axis = col_axis.T @ mol_axis.intor("int1e_ovlp") @ col_axis
s_sigma, s_pi = -axis[2, 5], axis[0, 3]
assert s_sigma > 0 and s_pi > 0

# Cosine law of a single carbon, for upright and for tilted pi orbitals.
R5, H5 = ring_geometry(5)
test_angles = np.radians([17.0, 50.0, 111.0, 203.0])
for tilt in (0.0, np.radians(15.0)):
    top = pi_overlaps([0.0], R5, H5, tilt)[0][0, 0]
    sampled = pi_overlaps(test_angles, R5, H5, tilt)[0]
    assert np.allclose(sampled[0], top * np.cos(test_angles), atol=1e-9)
    assert np.allclose(sampled[1], top * np.sin(test_angles), atol=1e-9)

# One overlap integral by direct quadrature in space.
mol_pair, col_pair = build([(R5, 0.0, H5)])
grid = dft.gen_grid.Grids(mol_pair)
grid.level = 5
grid.build()
orbitals = mol_pair.eval_gto("GTOval_sph", grid.coords) @ col_pair
s_grid = -np.sum(grid.weights * orbitals[:, 0] * orbitals[:, 5])
s_max5 = pi_overlaps([0.0], R5, H5)[0][0, 0]
assert s_max5 > 0.01
assert abs(s_grid - s_max5) < 1e-4   # error of the numerical grid

# Group overlap for all rings, orientations, tilts and both d orbitals.
table = []
for n in range(3, 9):
    radius, height = ring_geometry(n)
    ring = huckel_orbitals(n)
    others = np.delete(ring, [1, 2], axis=1)
    for tilt in (np.radians(15.0), 0.0):
        s_max = pi_overlaps([0.0], radius, height, tilt)[0][0, 0]
        for rotation in (np.radians(13.0), 0.0):
            s_d, s_cc = pi_overlaps(ring_angles(n, rotation),
                                    radius, height, tilt)
            for s_vec in s_d:
                group = np.linalg.norm(ring[:, 1:3].T @ s_vec)
                assert abs(group - np.sqrt(n / 2) * abs(s_max)) < 1e-9
                assert np.allclose(others.T @ s_vec, 0.0, atol=1e-9)
                # projection on the span of the non-orthogonal carbon pi orbitals
                with_cc = np.sqrt(s_vec @ np.linalg.solve(s_cc, s_vec))
                lam = s_cc[0] @ np.cos(ring_angles(n))
                predicted = np.sqrt(n / 2) * abs(s_max) / np.sqrt(lam)
                assert abs(with_cc - predicted) < 1e-9
    # here the pi orbitals are upright and one carbon lies in the xz plane
    alpha = np.arctan2(radius, height)
    resolved = (np.sqrt(3) * np.sin(alpha) * np.cos(alpha)**2 * s_sigma
                + np.sin(alpha) * np.cos(2 * alpha) * s_pi)
    assert abs(resolved - s_max) < 1e-9
    table.append((n, radius, height, np.degrees(alpha), s_max, group, with_cc))

# Five-membered ring in detail.
s_d5, cc5 = pi_overlaps(ring_angles(5), R5, H5)
e1_pair = huckel_orbitals(5)[:, 1:3]
matching = e1_pair @ (e1_pair.T @ s_d5[0])
matching = matching / np.linalg.norm(matching)
assert np.allclose(matching, np.sqrt(2 / 5) * np.cos(ring_angles(5)), atol=1e-8)
group5 = matching @ s_d5[0]
norm5 = matching @ cc5 @ matching
group5_cc = group5 / np.sqrt(norm5)
group5_yz = np.linalg.norm(e1_pair.T @ s_d5[1])
largest_yz = np.max(np.abs(s_d5[1]))
assert largest_yz < 0.99 * s_max5    # no carbon lies in the yz plane

# Two carbons: the summed squares depend on orientation, so the law fails.
two = [np.linalg.norm(pi_overlaps(ring_angles(2, turn), R5, H5)[0][0]) / s_max5
       for turn in (0.0, np.pi / 2)]
assert abs(two[0] - 1) > 0.1 and abs(two[1] - 1) > 0.1

print(f"Fe-C distance (input)               {FE_C:.2f} angstrom")
print(f"C-C distance (input)                {C_C:.2f} angstrom")
print(f"electrons in Fe 3d shell            {fe_electrons:.3f}")
print(f"electrons in C 2p shell             {c_electrons:.3f}")
print(f"C5 ring radius                      {R5:.4f} angstrom")
print(f"height of C5 ring above Fe          {H5:.4f} angstrom")
print(f"S_max, analytic integral            {s_max5:.5f}")
print(f"S_max, grid quadrature              {s_grid:.5f}")
print("C5 ring, d_xz: azimuth (deg), overlap, e1 coefficient, product")
for angle, s_j, c_j in zip(np.degrees(ring_angles(5)), s_d5[0], matching):
    print(f"  {angle:5.0f}  {s_j:9.5f}  {c_j:9.5f}  {s_j * c_j:9.5f}")
print(f"group overlap G, sum of products    {group5:.5f}")
print(f"sqrt(5/2)                           {np.sqrt(2.5):.5f}")
print(f"sqrt(5/2) * S_max                   {np.sqrt(2.5) * s_max5:.5f}")
print(f"C-C overlap, neighbours             {cc5[0, 1]:.5f}")
print(f"C-C overlap, second neighbours      {cc5[0, 2]:.5f}")
print(f"squared norm Lambda of e1 orbital   {norm5:.5f}")
print(f"G with C-C overlap restored         {group5_cc:.5f}")
print(f"change due to C-C overlap           {100*(group5_cc/group5-1):.2f} %")
print(f"d_yz: largest overlap in the ring   {largest_yz:.5f}")
print(f"d_yz: that overlap / S_max          {largest_yz / s_max5:.5f}")
print(f"d_yz: group overlap                 {group5_yz:.5f}")
print(f"d_yz: G / largest overlap in ring   {group5_yz / largest_yz:.5f}")
print(f"n=2, carbons in xz: root sum sq/S_max {two[0]:.5f}")
print(f"n=2, carbons in yz: root sum sq/S_max {abs(two[1]):.5f}")
print(f"diatomic overlap S_sigma at Fe-C    {s_sigma:.5f}")
print(f"diatomic overlap S_pi at Fe-C       {s_pi:.5f}")
print("same Fe-C and C-C distances for every ring (lengths in angstrom):")
print("n  radius  height  alpha/deg  S_max     G        G/|S_max| G with C-C")
for n, radius, height, alpha, s_max, group, with_cc in table:
    print(f"{n}  {radius:.4f}  {height:.4f}  {alpha:6.2f}    {s_max:8.5f}"
          f"  {group:.5f}  {group / abs(s_max):.5f}   {with_cc:.5f}")
print("all assertions hold")
```

Printed output:

```
Fe-C distance (input)               2.05 angstrom
C-C distance (input)                1.42 angstrom
electrons in Fe 3d shell            6.000
electrons in C 2p shell             2.000
C5 ring radius                      1.2079 angstrom
height of C5 ring above Fe          1.6563 angstrom
S_max, analytic integral            0.07556
S_max, grid quadrature              0.07556
C5 ring, d_xz: azimuth (deg), overlap, e1 coefficient, product
      0    0.07556    0.63246    0.04779
     72    0.02335    0.19544    0.00456
    144   -0.06113   -0.51167    0.03128
    216   -0.06113   -0.51167    0.03128
    288    0.02335    0.19544    0.00456
group overlap G, sum of products    0.11948
sqrt(5/2)                           1.58114
sqrt(5/2) * S_max                   0.11948
C-C overlap, neighbours             0.40658
C-C overlap, second neighbours      0.15811
squared norm Lambda of e1 orbital   0.99544
G with C-C overlap restored         0.11975
change due to C-C overlap           0.23 %
d_yz: largest overlap in the ring   0.07187
d_yz: that overlap / S_max          0.95106
d_yz: group overlap                 0.11948
d_yz: G / largest overlap in ring   1.66251
n=2, carbons in xz: root sum sq/S_max 1.41421
n=2, carbons in yz: root sum sq/S_max 0.00000
diatomic overlap S_sigma at Fe-C    0.08493
diatomic overlap S_pi at Fe-C       0.10539
same Fe-C and C-C distances for every ring (lengths in angstrom):
n  radius  height  alpha/deg  S_max     G        G/|S_max| G with C-C
3  0.8198  1.8789   23.57     0.07809  0.09564  1.22474   0.12415
4  1.0041  1.7873   29.33     0.08162  0.11543  1.41421   0.13072
5  1.2079  1.6563   36.10     0.07556  0.11948  1.58114   0.11975
6  1.4200  1.4785   43.84     0.05596  0.09692  1.73205   0.08862
7  1.6364  1.2348   52.96     0.01953  0.03653  1.87083   0.03125
8  1.8553  0.8719   64.83    -0.03678  0.07356  2.00000   0.06002
all assertions hold
```
